# The Bernards–Malliaras model, derived twice

**Lecturer.** Take a model P3HT film of length $L$, width $W$ and thickness $d$ under an ion gel. Its mobile carriers are holes, with density $p_0$ when no ions have entered. The source, at $x=0$, is at zero potential, and the drain, at $x=L$, is at $V_d<0$. The gel has a uniform potential $V_e$, and a resistance $R_s$ joins it to the gate at $V_g$.

The film has potential $V(x)$ and takes up ionic charge per volume $c=C^*(V_e-V)$, with $C^*$ constant. Neutrality gives the hole charge per volume:

$$\rho=qp_0-c=C^*(V_p-V_e+V),\qquad V_p=\frac{qp_0}{C^*}.$$

Where this expression would be negative, we set $\rho=0$. Gate voltages are measured so that $\rho=qp_0$ at $V_e=V$.

**Student.** Which way is current positive?

**Lecturer.** From drain to source, so $I$ is negative here. We keep drift and drop diffusion:

$$I(x)=\mu W d\,\rho\,\frac{\partial V}{\partial x}.$$

## Route 1: integrate along the channel

**Lecturer.** In the steady state no gate current flows, so $V_e=V_g$ and $I$ is the same at every $x$. Multiply by $dx$ and integrate from source to drain:

$$IL=\mu WdC^*\int_0^{V_d}(V_p-V_g+V)\,dV.$$

With $G_0=q\mu p_0Wd/L=\mu WdC^*V_p/L$ this is

$$I=G_0\left(1-\frac{V_g-V_d/2}{V_p}\right)V_d,\qquad V_g-V_p\le V_d<0.$$

**Student.** And if I pull the drain further down?

**Lecturer.** At $V_d=V_g-V_p$ the holes at the drain are gone. Beyond that, $\rho=0$ and the extra voltage adds nothing to the integral. The current stays at

$$I_{sat}=-\frac{\mu WdC^*}{2L}(V_p-V_g)^2,\qquad g_{sat}=\frac{\partial I_{sat}}{\partial V_g}=\frac{Wd}{L}\,\mu C^*(V_p-V_g).$$

**Student.** That is all static. Now step the gate from $V_i$ to $V_g$.

**Lecturer.** Keep $V_d$ fixed and the whole channel populated with holes. Let $Q$ be the ionic charge in the film, $C=C^*WdL$ its capacitance and $\bar V$ the mean of $V(x)$. Then $Q=C(V_e-\bar V)$. We neglect the change of $\bar V$ during the transient, so $\dot Q=C\dot V_e$. The resistor requires $R_s\dot Q=V_g-V_e$, hence

$$V_e(t)=V_g-\Delta V\,e^{-t/\tau_i},\quad \Delta V=V_g-V_i,\quad \tau_i=R_sC^*WdL.$$

**Student.** So put $V_e(t)$ into the static formula and you are done.

**Lecturer.** That gives the current averaged over $x$, because $\int I\,dx=\mu Wd\int\rho\,dV$ depends on the end potentials and on $V_e$, whatever the profile between them. Call this average $\bar I$. A terminal current differs from it, because entering ions drive holes out. Hole conservation and neutrality give

$$\frac{\partial I}{\partial x}=-Wd\,\frac{\partial c}{\partial t}\quad\Rightarrow\quad I(x)=I_S-\dot Q\,s(x),$$

where $I_S$ is the current at the source and $s(x)$ is the fraction of the ionic current that enters between the source and $x$. We take $s$ as constant in time. Averaging over $x$ gives

$$I_S=\bar I+f\dot Q,\qquad f=\frac1L\int_0^L s\,dx.$$

For uniform entry $s=x/L$ and $f=1/2$.

**Student.** Where does the transit time come in?

**Lecturer.** Define $I_{ss}=I(V_g)$, $\Delta I=I(V_i)-I(V_g)$ and $\tau_e=L^2/(\mu|V_d|)$. The static law gives

$$\Delta I=\frac{G_0V_d}{V_p}\Delta V=-\frac{C\,\Delta V}{\tau_e}.$$

Therefore $\bar I=I_{ss}+\Delta I\,e^{-t/\tau_i}$ and $\dot Q=-\Delta I\,(\tau_e/\tau_i)\,e^{-t/\tau_i}$. Their combination is

$$I_S(t)=I_{ss}+\Delta I\left(1-f\frac{\tau_e}{\tau_i}\right)e^{-t/\tau_i}.$$

**Student.** Would an ammeter at the drain show the same thing?

**Lecturer.** No. There $I_D=I_S-\dot Q$, so the bracket becomes $1+(1-f)\tau_e/\tau_i$. Expelled holes oppose the steady hole flow at the source and add to it at the drain. The minus sign belongs to the source terminal.

## Route 2: force balance and circuit response

**Student.** Convince me without integrating Ohm's law along the channel.

**Lecturer.** Treat the holes as a compressible charged fluid. The energy per volume, including the work drawn from the gel at potential $V_e$, is

$$w(\rho)=\frac{(qp_0-\rho)^2}{2C^*}-V_e(qp_0-\rho)+\text{const},$$

with the constant chosen so that $w(0)=0$. Its derivative is $w'(\rho)=V_e-(qp_0-\rho)/C^*=V$, the potential of the holes. Compressing a fixed amount of hole charge defines the pressure

$$P=\rho w'-w=\frac{\rho^2}{2C^*}.$$

**Student.** Why should that pressure know about the electric force?

**Lecturer.** At fixed $V_e$, $dP=\rho\,dw'=\rho\,dV$. So $-\partial P/\partial x=-\rho\,\partial V/\partial x$, which is the electric force per volume on the holes. Neighbouring slices cancel in the sum, and the total force towards the drain is $Wd\,[P(0)-P(L)]$.

Drift means that this force balances friction, which is $\rho v/\mu$ per volume for hole velocity $v$. Since $Wd\rho v=-I(x)$, the total friction is $-\bar IL/\mu$. Hence

$$\bar I=\frac{\mu Wd}{2LC^*}\left(\rho_L^2-\rho_0^2\right),$$

where $\rho_0=C^*(V_p-V_e)$ and $\rho_L=C^*(V_p-V_e+V_d)$ are the values at source and drain. Factoring the difference of squares gives

$$\bar I=\frac{\mu WdC^*}{L}\left(V_p-V_e+\frac{V_d}{2}\right)V_d.$$

At $V_e=V_g$ this is the static law. In saturation $\rho_L=0$, which leaves $I_{sat}=-\mu WdC^*(V_p-V_g)^2/(2L)$. Its slope in $V_g$ is again $g_{sat}$.

**Student.** And the transient? No copying from the first route.

**Lecturer.** Follow the first moment of the hole charge, $M=Wd\int x\rho\,dx$. Drift raises it at the rate $-L\bar I$, and exit at the drain changes it at the rate $LI_D$. If ions enter at mean position $\bar x$, neutrality demands $\dot M=-\bar x\dot Q$. So

$$I_D=\bar I-\frac{\bar x}{L}\dot Q,\qquad I_S=I_D+\dot Q=\bar I+f\dot Q,\qquad f=1-\frac{\bar x}{L}.$$

Now regard the device as a circuit. At fixed $V_d$, $\bar I$ is linear in $V_e$ with slope

$$g=-\frac{\mu WdC^*}{L}V_d=\frac{C}{\tau_e}.$$

With $\bar V$ again held constant, the gel sees $R_s$ in series with $C$. In the Laplace variable $s$ (no longer the fraction $s(x)$), the change of the source current after the step is

$$\delta\hat I_S=\frac{(g+sfC)\,\Delta V}{s(1+s\tau_i)}=\Delta V\left[\frac{g}{s}-\frac{g-fC/\tau_i}{s+1/\tau_i}\right].$$

Insert $C=g\tau_e$ and transform back:

$$\delta I_S=g\,\Delta V\left[1-\left(1-f\frac{\tau_e}{\tau_i}\right)e^{-t/\tau_i}\right].$$

Since $\Delta I=-g\,\Delta V$, adding the initial current $I_{ss}+\Delta I$ reproduces the transient of Route 1.

## A model device

**Student.** Can the bracket turn negative?

**Lecturer.** Take $L=$ 0.001 cm, $W=$ 0.1 cm and $d=$ 100 nm. Assumed model parameters are $p_0=$ 10²⁰ cm⁻³, $\mu=$ 0.01 cm² V⁻¹ s⁻¹, $C^*=$ 40 F cm⁻³ and $R_s=$ 10⁵ Ω. Let $V_d=$ −0.01 V, step the gate from 0 to 0.1 V, and let ions enter uniformly.

| Quantity | Value |
|---|---|
| $V_p$ | 0.401 V |
| $\tau_e$ | 0.0100 s |
| $\tau_i$ | 0.00400 s |
| $f\tau_e/\tau_i$ | 1.25 |
| $I_{ss}$ | −1.18 × 10⁻⁶ A |
| $I_S$ just after the step | −1.08 × 10⁻⁶ A |
| $I_D$ just after the step | −2.08 × 10⁻⁶ A |

The ratio exceeds 1, so the bracket is negative. The source current starts smaller in magnitude than its final value and recovers towards it. The drain current starts larger in magnitude than its final value and decays.

At the same gate voltage, with the drain at −0.301 V or below, the saturated transconductance is 1.20 × 10⁻⁴ S.

## What each route assumes

**Student.** So which premises do the routes share?

**Lecturer.** Both need:

- drift with constant $\mu$, and no diffusion;
- neutrality, constant $C^*$ and a uniform gel potential;
- contacts that fix the potentials at the two channel ends;
- for the transient, one constant $R_s$, fixed $V_d$, a channel populated throughout, and constant $\bar V$ and $f$.

**Student.** And where do they differ?

**Lecturer.** Route 1 takes $\rho$ as a function of the local voltage and, for the static law, a current that is the same at every $x$. It uses no energy function. Route 2 takes the ionic charging to be reversible, so that $w(\rho)$ exists. Its force balance does not need a current uniform in $x$. Its circuit step needs $\bar I$ to be linear in $V_e$, which constant $C^*$ supplies while the channel stays populated.